# The KOH concentration that maximises silicon etch rate under linear water depletion: a program that tests the result

```python
"""
Rate-maximising KOH concentration for silicon etching.

Result under test: for R = k * w**4 * c**(1/4) and w = w0 - h*c,
the unique maximum is at c_peak = w0 / (17*h).
c  : KOH concentration, mol/L
w  : free-water concentration, mol/L; w0 is its value without KOH
h  : water lost per KOH, h = b + V*w0
b  : waters bound per KOH; V : molar volume of dissolved KOH, L/mol
k  : constant rate prefactor, set to one because only ratios are used
The independent check mixes water and KOH by mole ratio and maximises
the resulting rate numerically.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar

w0 = 55.0
V = 0.01
b_main = 2.0
assumed_peak = 4.0
mass_koh = 56.1    # g/mol
mass_water = 18.0  # g/mol


def rate(c, w, m=4.0, n=0.25):
    """Rate law with free water scaled by w0 to keep numbers moderate."""
    return (w / w0)**m * c**n


def mixture(ratio, b):
    """Concentrations after mixing one mole water with ratio moles KOH."""
    volume = 1.0 / w0 + V * ratio
    return ratio / volume, (1.0 - b * ratio) / volume


def mixed_peak(b, m=4.0, n=0.25):
    """Numerical peak over the mixing ratio; returns c, w and rate."""
    found = minimize_scalar(
        lambda r: -rate(*mixture(r, b), m, n),
        bounds=(1e-8, 0.45), method="bounded",
        options={"xatol": 1e-11, "maxiter": 500})
    assert found.success
    c, w = mixture(found.x, b)
    return c, w, rate(c, w, m, n)


def peak_formula(h, m=4.0, n=0.25):
    return n * w0 / ((m + n) * h)


def universal_curve(u):
    return u**0.25 * ((17.0 - u) / 16.0)**4


h_main = b_main + V * w0
h_inferred = w0 / (17.0 * assumed_peak)
b_inferred = h_inferred - V * w0
cases = [("bound water and volume", b_main),
         ("volume only", 0.0),
         ("inferred from assumed peak", b_inferred)]

# Peak position, water left, height and universal curve from mixing.
results = []
for name, b in cases:
    h = b + V * w0
    c_num, w_num, r_num = mixed_peak(b)
    assert abs(c_num / peak_formula(h) - 1) < 1e-5
    assert abs(w_num / w0 - 16 / 17) < 1e-6
    height = (16 / 17)**4 * (w0 / (17 * h))**0.25
    assert abs(r_num / height - 1) < 1e-9
    for u in (0.25, 0.5, 2.0, 4.0):
        c = u * c_num
        # Direct material balance at the chosen concentration.
        water_moles = (1.0 - V * c) * w0
        direct = rate(c, water_moles - b * c) / r_num
        assert abs(direct / universal_curve(u) - 1) < 1e-5
    results.append((name, b, h, c_num, w_num, r_num))
assert abs(results[2][3] / assumed_peak - 1) < 1e-5

# Other exponents test the general peak formula.
for m, n in ((2.0, 0.5), (3.0, 1.0), (5.0, 0.2)):
    c_num = mixed_peak(b_main, m, n)[0]
    assert abs(c_num / peak_formula(h_main, m, n) - 1) < 1e-5

# A scan over the whole allowed range tests that there is one maximum.
c_peak = peak_formula(h_main)


def main_rate(c):
    return rate(c, w0 - h_main * c)


below = np.linspace(1e-4, c_peak, 2000)
above = np.linspace(c_peak, 0.999 * w0 / h_main, 2000)
assert np.all(np.diff(main_rate(below)) > 0)
assert np.all(np.diff(main_rate(above)) < 0)

# Curvature in logarithmic concentration by finite differences.
step = 1e-3
logs = [np.log(main_rate(c_peak * np.exp(s))) for s in (-step, 0, step)]
curvature = (logs[0] - 2 * logs[1] + logs[2]) / step**2
assert abs(curvature + 17 / 64) < 1e-5

# True 99 per cent window and its quadratic estimate.
top = results[0][5]
low = brentq(lambda c: main_rate(c) / top - 0.99, c_peak / 10, c_peak)
high = brentq(lambda c: main_rate(c) / top - 0.99, c_peak, 5 * c_peak)
log_width = np.log(high / low)
log_width_estimate = 2 * np.sqrt(-2 * np.log(0.99) * 64 / 17)
# The tolerance covers the neglected higher powers of log concentration.
assert abs(log_width_estimate / log_width - 1) < 0.02

# Curved depletion tests the general logarithmic-slope condition.
bend = 0.1


def curved_water(c):
    return w0 - h_main * c + bend * c**2


curved = minimize_scalar(lambda c: -rate(c, curved_water(c)),
                         bounds=(0.01, 5.0), method="bounded",
                         options={"xatol": 1e-11})
c_curved = curved.x
slope = -(np.log(curved_water(c_curved * np.exp(step)))
          - np.log(curved_water(c_curved * np.exp(-step)))) / (2 * step)
assert abs(slope - 1 / 16) < 1e-6
assert c_curved > c_peak

print(f"water concentration without KOH w0 = {w0:.1f} mol/L")
print(f"molar volume of dissolved KOH V = {V:.3f} L/mol")
print(f"molar mass KOH = {mass_koh:.1f} g/mol")
print(f"molar mass water = {mass_water:.1f} g/mol")
print(f"volume part of depletion V*w0 = {V * w0:.3f} (no unit)")
for name, b, h, c, w, r in results:
    total_water = w0 * (1 - V * c)
    koh_mass = c * mass_koh
    water_mass = total_water * mass_water
    percent = 100 * koh_mass / (koh_mass + water_mass)
    print(f"case: {name}")
    print(f"  bound waters per KOH b = {b:.3f} (no unit)")
    print(f"  depletion coefficient h = {h:.3f} (no unit)")
    print(f"  peak from formula = {peak_formula(h):.4f} mol/L")
    print(f"  peak from mixing = {c:.4f} mol/L")
    print(f"  free water at peak = {w:.3f} mol/L")
    print(f"  total water at peak = {total_water:.3f} mol/L")
    print(f"  KOH mass fraction at peak = {percent:.2f} percent")
print(f"free-water fraction at peak = {results[0][4] / w0:.5f} (no unit)")
print(f"peak rate, volume only / main case = "
      f"{results[1][5] / results[0][5]:.4f} (no unit)")
for u in (0.25, 0.5, 2.0, 4.0):
    print(f"R/Rmax at c/c_peak = {u:.2f}: "
          f"{main_rate(u * c_peak) / top:.4f} (no unit)")
print(f"log curvature at peak = {curvature:.6f} (no unit)")
print(f"99 percent window, lower end = {low:.4f} mol/L")
print(f"99 percent window, upper end = {high:.4f} mol/L")
print(f"log width of window, true = {log_width:.4f} (no unit)")
print(f"log width, quadratic estimate = {log_width_estimate:.4f} (no unit)")
print(f"quadratic depletion coefficient = {bend:.2f} L/mol")
print(f"peak with curved depletion = {c_curved:.4f} mol/L")
print(f"size of water log slope at that peak = {slope:.6f} (no unit)")
print("no test failed")
```

Output:

```
water concentration without KOH w0 = 55.0 mol/L
molar volume of dissolved KOH V = 0.010 L/mol
molar mass KOH = 56.1 g/mol
molar mass water = 18.0 g/mol
volume part of depletion V*w0 = 0.550 (no unit)
case: bound water and volume
  bound waters per KOH b = 2.000 (no unit)
  depletion coefficient h = 2.550 (no unit)
  peak from formula = 1.2687 mol/L
  peak from mixing = 1.2687 mol/L
  free water at peak = 51.765 mol/L
  total water at peak = 54.302 mol/L
  KOH mass fraction at peak = 6.79 percent
case: volume only
  bound waters per KOH b = 0.000 (no unit)
  depletion coefficient h = 0.550 (no unit)
  peak from formula = 5.8824 mol/L
  peak from mixing = 5.8824 mol/L
  free water at peak = 51.765 mol/L
  total water at peak = 51.765 mol/L
  KOH mass fraction at peak = 26.15 percent
case: inferred from assumed peak
  bound waters per KOH b = 0.259 (no unit)
  depletion coefficient h = 0.809 (no unit)
  peak from formula = 4.0000 mol/L
  peak from mixing = 4.0000 mol/L
  free water at peak = 51.765 mol/L
  total water at peak = 52.800 mol/L
  KOH mass fraction at peak = 19.10 percent
free-water fraction at peak = 0.94118 (no unit)
peak rate, volume only / main case = 1.4674 (no unit)
R/Rmax at c/c_peak = 0.25: 0.8493 (no unit)
R/Rmax at c/c_peak = 0.50: 0.9510 (no unit)
R/Rmax at c/c_peak = 2.00: 0.9186 (no unit)
R/Rmax at c/c_peak = 4.00: 0.6163 (no unit)
log curvature at peak = -0.265625 (no unit)
99 percent window, lower end = 0.9494 mol/L
99 percent window, upper end = 1.6479 mol/L
log width of window, true = 0.5514 (no unit)
log width, quadratic estimate = 0.5502 (no unit)
quadratic depletion coefficient = 0.10 L/mol
peak with curved depletion = 1.4229 mol/L
size of water log slope at that peak = 0.062500 (no unit)
no test failed
```
